How Controlled Vertical Leakage Can Reduce Collapse in Carbon-Doped GaN

**Q:** A high-voltage buffer is supposed to insulate. Why would vertical leakage through it ever reduce current collapse?

**A:** Because carbon-doped GaN, written GaN:C below, is resistive without being a perfect insulator. Carbon makes it weakly p-type, so charge can move inside it. If the layers above and below block current, GaN:C floats: its charge can rearrange, but its total charge cannot change. Leakage lifts that restriction. Whether this helps depends on where the leakage is, so we need the charge balance.

Take the region under the drain side, in one dimension, with the substrate grounded and the channel at V > 0 during off-state stress. From the top the layers are undoped GaN (1), GaN:C (2) and the strain-relief stack (3). Their thicknesses are d₁, d₂, d₃, with sum L, and they share one permittivity ε. The displacement Dᵢ = εFᵢ and the conduction current density Jᵢ are positive downward. All voltages and fields are changes from zero-bias equilibrium. In atomic units e = 1 and ε = εᵣ/4π; keeping e and ε explicit makes the equations valid in either system.

**Q:** What happens inside the floating layer?

**A:** The field pushes holes down. Near the top of GaN:C, neutral acceptors give up holes and become negative. Near the bottom, holes are captured by acceptors that had been ionized by compensating donors, which leaves net positive charge. Gauss's law gives the two sheet charges and their sum:

q_a = D₂ − D₁, q_b = D₃ − D₂

Q = q_a + q_b = D₃ − D₁

Charge conservation at the two interfaces reads

dq_a/dt = J₁ − J₂, dq_b/dt = J₂ − J₃

and adding these gives

dQ/dt = J₁ − J₃.

With J₁ = J₃ = 0 and an initially neutral buffer, Q stays zero. The layer can only polarize, negative at the top and positive at the bottom.

**Q:** If the net charge is zero, why does the channel lose electrons?

**A:** The negative charge is closer to the channel. To find its effect, write the voltage across the stack:

d₁D₁ + d₂D₂ + d₃D₃ = εV.

Insert D₂ = D₁ + q_a and D₃ = D₁ + q_a + q_b:

L D₁ + (d₂ + d₃)q_a + d₃q_b = εV.

Without buffer charge, D₁ would be D₀ = εV/L. Therefore

D₁ = D₀ − [(d₂ + d₃)q_a + d₃q_b]/L.

Now remove V quickly, before the buffer charge moves. The bracket is unchanged and D₀ drops out, so the displacement just after switching is

D₁(off) = D₁ − D₀,

where D₁ on the right is the value at the end of stress. Assume that charges above the channel stay fixed. A downward displacement then starts on positive charge in the channel, meaning missing electrons. The change in electron sheet density is

Δn = −D₁(off)/e = (D₀ − D₁)/e.

Negative Δn is collapse. So the stored collapse is the amount by which the field in the undoped layer exceeded its charge-free value at the end of stress. No conduction law was used. Spreading the charge over depth changes the bracket into an integral, but the same subtraction holds.

**Q:** How large is it for a floating buffer, and how fast does it form?

**A:** First we need the dynamics. The two conservation laws say that Jᵢ + dDᵢ/dt has the same value J_tot in every layer. Multiply by dᵢ/L and sum. At constant V the displacement terms cancel, because Σdᵢ dDᵢ/dt = 0. Hence

J_tot = Σⱼ(dⱼ/L)Jⱼ

dDᵢ/dt = J_tot − Jᵢ.

For ohmic layers Jᵢ = Dᵢ/τᵢ, where τᵢ = ε/σᵢ is the dielectric relaxation time and σᵢ the conductivity. In the floating case only J₂ is nonzero:

dD₂/dt = (d₂/L − 1)D₂/τ₂ = −[(d₁ + d₃)/L]D₂/τ₂.

The field in GaN:C therefore decays with the time

τ_p = τ₂L/(d₁ + d₃).

D₁ and D₃ start equal and obey the same equation, so they stay equal. Once D₂ has vanished, the voltage equation gives

D₁ = εV/(d₁ + d₃) = D₀L/(d₁ + d₃)

Δn = −(D₀/e)d₂/(d₁ + d₃).

The GaN:C layer has stopped supporting voltage, and the undoped layer carries more.

**Q:** Put numbers on that.

**A:** Take layers of 400, 2600 and 2000 nm, 200 V, 300 K and εᵣ = 9. The charge-free field is 200 V/5000 nm = 0.400 MV/cm, or D₀/e = 1.989 × 10¹² cm⁻². The floating loss is

1.989 × 10¹² × 2600/2400 = 2.155 × 10¹² cm⁻²,

which is 26.9% of an initial channel density of 8.0 × 10¹² cm⁻².

For the speed, I place the Fermi level of GaN:C 0.9 eV above the valence band. With a hole mass of 1.5 electron masses this gives p = 3.50 × 10⁴ free holes per cm³. With mobility μ = 10 cm²/Vs,

τ₂ = ε/(epμ) = 14.2 s

τ_p = 14.2 s × 5000/2400 = 29.6 s.

**Q:** Now let the buffer leak. What decides whether the collapse shrinks?

**A:** Suppose first that all layers are ohmic and the stress is long. The same current J then crosses each layer, so Dᵢ = Jτᵢ. The voltage equation becomes J Σdⱼτⱼ = εV, and

D₁ = εVτ₁/(d₁τ₁ + d₂τ₂ + d₃τ₃).

There is no collapse just after switching if D₁ ≤ D₀ = εV/L. This requires

Lτ₁ ≤ d₁τ₁ + d₂τ₂ + d₃τ₃.

Subtracting d₁τ₁ from both sides and dividing by d₂ + d₃,

τ₁ ≤ (d₂τ₂ + d₃τ₃)/(d₂ + d₃).

The undoped layer must relax at least as fast as the thickness-weighted mean of the layers below it. Merely improving on the floating case is easier. It needs D₁ < εV/(d₁ + d₃), hence

(d₁ + d₃)τ₁ < d₁τ₁ + d₂τ₂ + d₃τ₃

τ₁ < (d₂τ₂ + d₃τ₃)/d₃.

With τ₃ held at 500 s, the two limits are 225 s and 518 s.

**Q:** So leakage can also make things worse?

**A:** Yes. In this steady state the net charge is

Q = D₃ − D₁ = J(τ₃ − τ₁).

If τ₁ > τ₃, holes leave through the bottom more easily than they enter through the top, and the buffer becomes negative. In the extreme where only the bottom leaks, the whole voltage falls across the undoped layer. Here that would be 200 V/400 nm = 5.0 MV/cm. The model fails before this value is reached: at about 1.6 MV/cm, D₁/e already equals the initial channel density, so the channel would be depleted.

The next comparison changes τ₁ alone, with τ₂ = 14.2 s and τ₃ = 500 s fixed. The density changes follow 3600 s of stress, in units of 10¹² cm⁻²:

τ₁ = 1000 s: Δn = −4.89
τ₁ = 300 s: Δn = −0.59
τ₁ = 50 s: Δn = +1.52

The floating value was −2.155. The first buffer leaks and loses 61% of its channel electrons; the second loses 7%; the third loses none.

**Q:** What has been neutralized in the third buffer? Its net charge is not zero.

**A:** The exposed acceptors near the top have been mostly neutralized. In the floating case D₂ = 0, so q_a = −D₁, or −4.14 × 10¹² elementary charges per cm². With leakage q_a = J(τ₂ − τ₁). Since J = D₀L/Σdⱼτⱼ, the case τ₁ = 50 s gives

Σdⱼτⱼ = 400×50 + 2600×14.2 + 2000×500 ≈ 1.057 × 10⁶ nm s

q_a/e = 1.989 × 10¹² × 5000 × (14.2 − 50)/(1.057 × 10⁶) ≈ −0.34 × 10¹² cm⁻².

The positive charge at the bottom remains, because the strain-relief stack passes it on slowly:

q_b/e = 1.989 × 10¹² × 5000 × (500 − 14.2)/(1.057 × 10⁶) ≈ +4.6 × 10¹² cm⁻².

Leakage has removed most of the harmful half of the dipole and left the other half. The buffer as a whole ends up positive, so "neutralize" describes the acceptors, not the total charge.

Microscopically, electrons pass from GaN:C up to the positive channel, which is equivalent to holes entering GaN:C. Direct band-to-band tunnelling through a uniform field cannot supply them here. Even at the largest field of these cases, 1.39 MV/cm, a one-band estimate of the transmission gives about e⁻¹³¹, for a gap of 3.4 eV and a tunnelling mass of 0.18 electron masses. A two-band estimate gives about e⁻⁷⁷, which is still negligible. Within these estimates the leakage needs help from defects, such as conducting dislocations.

**Q:** Does the leakage act soon enough to matter in a short stress?

**A:** Not necessarily. Consider GaN:C so fast that D₂ ≈ 0. Solving d₁D₁ + d₃D₃ = εV together with D₃ − D₁ = Q gives

D₁ = (εV − d₃Q)/(d₁ + d₃)

D₃ = (εV + d₁Q)/(d₁ + d₃).

Insert these in dQ/dt = D₁/τ₁ − D₃/τ₃:

dQ/dt = εV(1/τ₁ − 1/τ₃)/(d₁ + d₃) − Q/τ_n

τ_n = (d₁ + d₃)/(d₃/τ₁ + d₁/τ₃).

For τ₁ = 50 s this is 2400/(40 + 0.8) = 58.8 s. The actual GaN:C layer is not infinitely fast, and the full equations give two times, 26.6 and 63.0 s.

At the start all displacements equal D₀, so

dD₁/dt = D₀[Σⱼ(dⱼ/L)/τⱼ − 1/τ₁].

For our leaky buffer the sum is 0.039 s⁻¹ and 1/τ₁ is 0.020 s⁻¹. The field in the undoped layer therefore rises at first: polarization begins faster than neutralization. The loss reaches 0.32 × 10¹² cm⁻² at 20 s, and by 300 s it has become a gain of 1.48 × 10¹² cm⁻². A measurement at a single stress time could miss this reversal.

**Q:** Is the gain real? I would not expect stress to leave extra electrons for long.

**A:** Most of it should vanish quickly, because the junction between the n-type channel side and p-type GaN:C rectifies. In the third buffer the positive charge outweighs the remaining dipole and makes D₁(off) negative, which is forward bias. Charge that depletes the channel puts the junction in reverse bias, so only slow leakage crosses it, although the dipole can still relax inside GaN:C.

I model forward conduction as a steep rise beyond 2.5 V. This is an assumption, motivated by the distance from the GaN:C Fermi level to the conduction band, 3.4 − 0.9 eV. A real junction starts to conduct before this barrier is fully removed, so the knee is an upper estimate. The gain left there is

Δn ≈ ε(2.5 V)/(e d₁) = 0.31 × 10¹² cm⁻².

In this model, one second after the stress, the buffer with τ₁ = 50 s has +0.31 × 10¹² cm⁻² instead of +1.52 × 10¹² cm⁻². After 1000 s the gain is gone.

The bad cases recover differently. The floating buffer loses its dipole with the same 29.6 s in which it formed, since the equations at V = 0 have the same form. After 100 s its loss is 0.07 × 10¹² cm⁻². The buffer with τ₁ = 1000 s also holds net negative charge, which must leave through layers 1 and 3. Its τ_n is 2400/(2 + 0.8) ≈ 860 s, and it still lacks 2.64 × 10¹² cm⁻² after 100 s and 0.90 × 10¹² cm⁻² after 1000 s.

**Q:** And the intermediate buffer, with τ₁ = 300 s?

**A:** It changes sign: −0.52 × 10¹² cm⁻² after 1 s, but +0.31 × 10¹² cm⁻² after 100 s. Since τ₁ < τ₃, its net charge is positive, while the dipole still outweighs that charge just after switching. Once the dipole has relaxed, D₂ = 0 and V = 0 in the earlier expression give D₁ = −d₃Q/(d₁ + d₃), so

Δn = d₃Q/[e(d₁ + d₃)],

which is positive until Q drains away. The forward junction limits its size.

**Q:** What if the leakage is not ohmic? Does the rule survive?

**A:** In a more general form. Let J₁ increase with D₁, and let the current through the lower layers increase with the voltage across them. Raising D₁ leaves less voltage for the lower layers, so their current falls while J₁ rises. The two curves cross once, at the steady state. That crossing lies at or below D₀ if, at the charge-free field,

J₁(D₀) ≥ J_lower(V(d₂ + d₃)/L).

Here J_lower is the steady current of layers 2 and 3 in series. I tested this with J₁ proportional to D₁(1 + D₁²/D₀²), J₃ proportional to D₃³ and ohmic GaN:C. With J₁(D₀) at 0.9 of the required current, D₁ settled above D₀; at 1.1 it settled below. Because the two sides can depend differently on voltage, a buffer that passes at one bias may fail at another.

**Q:** What does the remedy cost in off-state current?

**A:** In the ohmic example, little. Going from τ₁ = 1000 s to 50 s raises the steady leakage from 1.1 to 1.5 nA/cm², because the strain-relief stack still limits the current. With GaN:C as conductive as it is here, helpful leakage therefore means an undoped layer that is leaky compared with the strain-relief stack. A stack that blocks well also keeps the current low. As long as GaN:C carries little of the voltage, making both paths leakier by the same factor raises the current almost in proportion. It speeds neutralization, but it hardly moves the ratio that sets the final field. This condition fails soon: dividing τ₁ = 300 s and τ₃ = 500 s by 10 puts about a quarter of the voltage on GaN:C and moves the steady result from −0.59 to −0.01 × 10¹² cm⁻².

**Q:** Can a few leaky spots do the job?

**A:** Only if charge can spread sideways from them in time. Let U be the local change in GaN:C potential. Over lateral distances much larger than the layer thicknesses,

Q = ε(1/d₁ + 1/d₃)U

∂Q/∂t = σ₂d₂ ∂²U/∂x².

Eliminating U gives diffusion of Q with

D_lat = d₂/[τ₂(1/d₁ + 1/d₃)] = 0.061 μm²/s.

Spreading over 10 μm takes roughly (10 μm)²/D_lat ≈ 1600 s. This distance is only twice the stack thickness, and the time also depends on the size of the spots, so the estimate holds to a factor of a few. At room temperature, spots that far apart would leave much of the area floating during a stress of one minute.

**Q:** How close is this to an actual transistor?

**A:** The layer thicknesses and channel density are rough values in the regime of GaN-on-silicon power transistors, and 200 V is moderate for such devices. The acceptor and donor densities, 7 and 2 × 10¹⁸ cm⁻³, are also round values. The relaxation times of layers 1 and 3 are choices made to display the competition, not typical data. In a real device these times can also depend on the field. If the effective τ₁ at the operating field were 300 s instead of 50 s, the result after 3600 s would move from +1.52 to −0.59 × 10¹² cm⁻². Real stress is also two-dimensional near the gate and drain edges, and the strain-relief stack can trap charge of its own; neither is sized here.

Other omissions can be sized. Once the floating buffer has reached equilibrium, its charges occupy about 8 nm at the top and 21 nm at the bottom, and their band bending lowers the field in the undoped layer by 0.6%. Holes drift about 200 nm before recapture, for an assumed capture area of 10⁻¹⁴ cm² and a speed of 10⁷ cm/s. That is short compared with 2600 nm, though not negligible: the negative charge first forms over a similar depth, then narrows on the scale of the acceptor emission time, about 700 s for these parameters. A local conductivity is therefore an approximation. Treating drift, emission and capture explicitly lowers the floating loss by about 5% at 30 s of stress and by about 1% at 3600 s, and it raises the loss left 100 s after the stress from 0.07 to about 0.10 × 10¹² cm⁻².

If the true τ₂ is shorter than assumed, the polarization time changes far more than the final fields. At 0.4 MV/cm the field lowers the barrier for hole emission by about 0.16 eV, which in a one-dimensional estimate speeds emission by a factor near 500; averaging over emission directions gives about 70. Heating to 400 K shortens τ₂ from 14.2 s to 1.5 ms at fixed Fermi level and mobility. Yet even τ₂ → 0 only moves the no-collapse limit from 225 s to 2000×500/4600 = 217 s. A longer τ₂ matters more. Raising the Fermi level by 0.1 eV gives τ₂ ≈ 680 s, and the steady result for τ₁ = 300 s then changes from −0.59 to +0.96 × 10¹² cm⁻². Heating also changes τ₁ and τ₃, and if they change by different factors the benefit can grow or disappear.

The channel must also survive the stress. For τ₁ = 1000 s, D₁/e is 6.9 × 10¹² cm⁻², still below 8.0 × 10¹² cm⁻². At 400 V the ohmic model would ask for twice as much, the channel would be depleted, and this one-dimensional description would fail.

**Q:** What would I measure to tell good leakage from bad?

**A:** Total vertical current is not enough, since 1.1 and 1.5 nA/cm² went with opposite outcomes here. Vary the stress time and follow the channel conductance after switching. In this model, a loss that first grows and then shrinks with longer stress points to holes entering from above. A loss that keeps growing and recovers far more slowly than the dipole points to net negative charge. Other traps can produce similar transients, so the inference needs support from layer-resolved leakage or from samples in which the undoped layer alone was changed. The numerical output gives the full set of values for the four buffers.

Computed values

```
Layers undoped / GaN:C / strain relief (nm): [ 400. 2600. 2000.]
Stress 200 V, 300 K, 3600 s; relative permittivity 9
GaN:C Fermi level above valence band: 0.9 eV
Hole mass 1.5 m_e, mobility 10 cm2/Vs
Acceptors 7.0e+18, donors 2.0e+18 cm^-3
Free holes in GaN:C: 3.50e+04 cm^-3
GaN:C relaxation time: 14.2 s
Strain-relief relaxation time: 500 s (leaky designs)
Initial channel density: 8.0 e12 cm^-2
Charge-free field: 0.400 MV/cm
Charge-free sheet density D0/e: 1.989 e12 cm^-2
Density change (e12 cm^-2) after stress of 1, 30, 300, 3600 s:
  floating    -0.072  -1.373  -2.155  -2.155
  slow top    -0.071  -1.390  -2.858  -4.889
  medium      -0.067  -1.223  -1.180  -0.590
  leaky top   -0.036  -0.274   1.481   1.519
Long-time top field (MV/cm), tau_1 (s), leakage (nA/cm2):
  floating   0.833  none  0.000
  slow top   1.392  1000  1.109
  medium     0.519  300  1.378
  leaky top  0.095  50  1.508
Density change (e12 cm^-2) 1, 100, 1000 s after stress ends:
  floating    -2.084  -0.073  -0.000
  slow top    -4.817  -2.641  -0.904
  medium      -0.523   0.311   0.023
  leaky top    0.314   0.281   0.000
Final loss, floating: 26.9 %
Final loss, slow top: 61.1 %
Final loss, medium: 7.4 %
tau_1 limit for no final collapse: 225.4 s
tau_1 limit for less collapse than floating: 518.5 s
Polarization time, floating: 29.6 s
Neutralization time, fast GaN:C limit: 58.8 s
Leaky top, actual two times: 26.6, 63.0 s
Leaky top, worst transient loss: 0.319 e12 cm^-2 at 20.0 s
Forward knee 2.5 V; gain at knee 0.311 e12 cm^-2
Band bending top / bottom: 0.39 / 0.84 V
Field change from finite charge width: -0.61 %
Charge widths top / bottom: 8.2 / 20.6 nm
Largest design field / rough breakdown field 3 MV/cm: 0.46
Top field if only the bottom leaked: 5.0 MV/cm
Interband tunnelling exponent at largest field: 131 (gap 3.4 eV, mass 0.18 m_e)
Field lowering of hole emission barrier: 0.160 eV, rate factor 487
Hole drift before recapture: 200 nm (capture area 1e-14 cm2, speed 1e+07 cm/s)
GaN:C relaxation time at 400 K: 1.53 ms
Lateral charge diffusivity: 0.0610 um2/s
Time to spread 10 um sideways: 1639 s
```
